# Why IPT Opens a Mott Gap and Local GW Does Not: verification in Python

```python
"""
Result under test: at half filling a paramagnetic Mott gap needs a self-energy
pole at zero frequency. Iterated perturbation theory (IPT) has it, with the exact
atomic weight U^2/4 in the atomic limit. Local GW is taken here in its
spin-independent form, with the bubble summed over both spins. On the bare atomic
level its pole has weight U^2/(2 + beta U), which vanishes as T -> 0, and its
lattice solutions computed below stay metallic.
Symbols: U repulsion, t hopping scale of the Bethe lattice, D = 2t = 1 the energy
unit, beta = 1/T. By particle-hole symmetry G(i w) = i g(w) and
Sigma(i w) = i s(w), with real g and s; the static part U/2 is removed.
Bubble: Pi(tau) = -2 G(tau)^2 (both spins), W = U/(1 - U Pi).
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

D = 1.0
T_HOP = D / 2


class Grid:
    """Matsubara frequencies and Gauss-Legendre times on (0, beta/2)."""

    def __init__(self, beta, n_freq=400, n_tau=500):
        x, weight = np.polynomial.legendre.leggauss(n_tau)
        k = np.arange(n_freq)
        self.beta = beta
        self.tau = beta * (x + 1) / 4
        self.weight = weight * beta / 2      # includes the mirror half
        self.w = (2 * k + 1) * np.pi / beta
        self.nu = 2 * k * np.pi / beta
        self.sin = np.sin(np.outer(self.w, self.tau))
        self.cos = np.cos(np.outer(self.nu, self.tau))
        self.sign = (-1.0) ** k

    def tail(self, g):
        # two-pole function with the same high-frequency behaviour as g
        a2 = max(-self.w[-1] / g[-1] - self.w[-1] ** 2, 0.0)
        return np.sqrt(a2), g + self.w / (self.w ** 2 + a2)

    def to_tau(self, g):
        a, rest = self.tail(g)
        b = self.beta
        model = -(np.exp(-a * self.tau) + np.exp(-a * (b - self.tau)))
        model /= 2 * (1 + np.exp(-a * b))
        return model + 2 / b * (rest @ self.sin)

    def fermi_weight(self, g):
        """-beta G(beta/2)/pi: spectral weight averaged over about T."""
        a, rest = self.tail(g)
        b = self.beta
        middle = -np.exp(-a * b / 2) / (1 + np.exp(-a * b))
        middle += 2 / b * (rest @ self.sign)
        return -b * middle / np.pi


def self_energy(grid, g, U, kind):
    gt = grid.to_tau(g)
    if kind == "second":
        st = U ** 2 * gt ** 3
    else:
        pi_tau = -2 * gt ** 2
        pi_nu = grid.cos @ (grid.weight * pi_tau)
        higher = U ** 3 * pi_nu ** 2 / (1 - U * pi_nu)
        higher[0] *= 0.5
        w_corr = U ** 2 * pi_tau + 2 / grid.beta * (higher @ grid.cos)
        st = -gt * w_corr
    return grid.sin @ (grid.weight * st)


def solve(grid, U, t, kind, dressed, start):
    w = grid.w
    if start == "metal":
        g = -2 / (w + np.sqrt(w ** 2 + 4 * t ** 2))
    else:
        g = -w / (w ** 2 + U ** 2 / 4)
    for _ in range(4000):
        weiss = -1 / (w - t ** 2 * g)
        s = self_energy(grid, g if dressed else weiss, U, kind)
        new = -1 / (w - t ** 2 * g - s)
        change = np.max(np.abs(new - g))
        g = 0.5 * (g + new)
        if change < 1e-8:
            return g, s
    raise AssertionError(f"no convergence: U={U} {kind} dressed={dressed}")


def pole_weight(grid, s):
    """Extrapolate -w s(w) to w = 0, linear in w^2."""
    p, w2 = -grid.w * s, grid.w ** 2
    return p[0] - (p[1] - p[0]) * w2[0] / (w2[1] - w2[0])


def exact_atom(U, beta, w):
    """Self-energy and static charge response from the four atomic states."""
    low = np.array([[0.0, 1.0], [0.0, 0.0]])
    c_up = np.kron(low, np.eye(2))
    c_dn = np.kron(np.diag([1.0, -1.0]), low)
    n_up, n_dn = c_up.T @ c_up, c_dn.T @ c_dn
    energy = np.diag(U * n_up @ n_dn - U / 2 * (n_up + n_dn))
    boltz = np.exp(-beta * (energy - energy.min()))
    prob = boltz / boltz.sum()
    green = np.zeros(len(w), complex)
    for m in range(4):
        for n in range(4):
            green += (c_up[m, n] ** 2 * (prob[m] + prob[n])
                      / (1j * w + energy[m] - energy[n]))
    number = np.diag(n_up + n_dn)
    chi = beta * np.sum(prob * (number - 1) ** 2)
    return 1j * w - 1 / green, chi


print("energy unit: D = 2t (half bandwidth); weights of Sigma poles in D^2")
U = 4.0
print(f"atom: U = {U:.1f} D")
for beta in (10.0, 100.0):
    grid = Grid(beta)
    w = grid.w
    sigma, chi = exact_atom(U, beta, w)
    exact = -w[0] * sigma[0].imag
    assert np.allclose(sigma[:50], U ** 2 / (4j * w[:50]), atol=1e-8)
    s_ipt = self_energy(grid, -1 / w, U, "second")
    s_gw = self_energy(grid, -1 / w, U, "gw")
    assert np.allclose(s_ipt[:50], sigma.imag[:50], rtol=1e-6)
    gw_formula = U ** 2 / (2 + beta * U)
    assert np.allclose(-w[:50] * s_gw[:50], gw_formula, rtol=1e-5)
    chi_formula = beta / (1 + np.exp(beta * U / 2))
    assert np.isclose(chi, chi_formula, rtol=1e-8, atol=0)
    chi_rpa = (beta / 2) / (1 + beta * U / 2)
    print(f"T = {1/beta:.2f} D: pole weight exact {exact:.4f}, "
          f"IPT {-w[0]*s_ipt[0]:.4f}, GW {-w[0]*s_gw[0]:.4f} D^2")
    print(f"  static charge response exact {chi:.3e}, "
          f"GW bubble series {chi_rpa:.4f} 1/D")
    print(f"  static W: exact {U-U**2*chi:.4f}, "
          f"GW {U-U**2*chi_rpa:.4f} D")
    print(f"  pole weight with exact W, no vertex: {U**2*chi/beta:.3e} D^2")

# Insert the exact gapped atomic G into the dressed self-energies.
grid = Grid(20.0)
w = grid.w
g_atom = -w / (w ** 2 + U ** 2 / 4)
cases = (("second", U ** 2 / 4, 1.5 * U),
         ("gw", U ** 2 / (2 * np.sqrt(2)), (0.5 + np.sqrt(2)) * U))
for kind, strength, pole in cases:
    s = self_energy(grid, g_atom, U, kind)
    formula = -strength * w / (w ** 2 + pole ** 2)
    assert np.allclose(s[:50], formula[:50], atol=1e-5)
    next_pole = 1 / (1 + strength / pole ** 2)
    next_g = -1 / (w - s)
    assert abs(-w[0] * next_g[0] - next_pole) < 2e-3
    print(f"gapped G in {kind}: Sigma poles at +-{pole:.4f} D, "
          f"total weight {strength:.4f} D^2")
    print(f"  next G has a zero-energy pole of weight {next_pole:.4f}")

# Lattice calculations.
beta = 100.0
grid = Grid(beta)
w = grid.w
free = -2 / (w + np.sqrt(w ** 2 + 4 * T_HOP ** 2))
reference = quad(lambda e: 2 / np.pi * np.sqrt(1 - e * e)
                 / (2 * np.cosh(beta * e / 2)), -1, 1,
                 points=[-0.1, 0, 0.1])[0] * beta / np.pi
assert abs(grid.fermi_weight(free) - reference) < 1e-5
print(f"Bethe lattice, T = {1/beta:.2f} D; Fermi-level weight in 1/D")
print(f"U = 0: {reference:.4f}; zero-temperature value {2/np.pi:.4f}")
print("U/D | IPT metal start | IPT insulator start | GW | "
      "GW on Weiss field | dressed 2nd order")
schemes = (("second", False, "metal"), ("second", False, "insulator"),
           ("gw", True, "insulator"), ("gw", False, "insulator"),
           ("second", True, "insulator"))
table, ipt_sigma = {}, {}
for u in (1.0, 2.4, 2.7, 3.0, 4.0, 6.0):
    row = []
    for kind, dressed, start in schemes:
        g, s = solve(grid, u, T_HOP, kind, dressed, start)
        row.append(grid.fermi_weight(g))
        if (kind, dressed, start) == schemes[1]:
            ipt_sigma[u] = s
    table[u] = row
    print(f"{u:.1f} | " + " | ".join(f"{abs(v):.5f}" for v in row))

assert table[2.4][1] > 0.2                          # insulator start melts
assert table[2.7][0] > 0.2 and table[2.7][1] < 0.1  # two IPT solutions
assert max(abs(v) for v in table[4.0][:2]) < 1e-3   # only the insulator
assert min(table[4.0][2:]) > 0.2                    # no gap without the pole
assert table[6.0][2] > 0.2

u_min = 3 * np.sqrt(3) * T_HOP
print(f"IPT insulator at T = 0 needs U >= {u_min:.4f} D")
for u in (3.0, 4.0):
    z = brentq(lambda x: x * x * (1 - x) - 4 * T_HOP ** 2 / u ** 2, 2 / 3, 1)
    predicted = u ** 2 * z ** 3 / 4
    found = pole_weight(grid, ipt_sigma[u])
    assert abs(found / predicted - 1) < 1e-2
    print(f"U = {u:.1f} D: Weiss pole weight z = {z:.4f}; Sigma pole weight "
          f"cubic {predicted:.4f}, IPT run {found:.4f} D^2")

g_metal, _ = solve(grid, 4.0, T_HOP, "gw", True, "metal")
assert abs(grid.fermi_weight(g_metal) - table[4.0][2]) < 1e-5
warm = Grid(50.0)
g_warm, _ = solve(warm, 4.0, T_HOP, "gw", True, "insulator")
warm_weight = warm.fermi_weight(g_warm)
assert table[4.0][2] > warm_weight
print(f"GW, U = 4.0 D: Fermi-level weight {warm_weight:.4f} at T = 0.02 D, "
      f"{table[4.0][2]:.4f} at T = 0.01 D (1/D)")

g_iso, _ = solve(grid, 4.0, 0.0, "gw", True, "insulator")
iso_weight = grid.fermi_weight(g_iso)
gapped_weight = beta / (2 * np.pi * np.cosh(beta * 4.0 / 4))
assert iso_weight > 0.3
print(f"self-consistent GW atom, U = 4.0 D, T = 0.01 D: Fermi-level weight "
      f"{iso_weight:.4f} 1/D")
print(f"  exact atom: {gapped_weight:.2e} 1/D")
print("tests ok")
```

Printed output:

```
energy unit: D = 2t (half bandwidth); weights of Sigma poles in D^2
atom: U = 4.0 D
T = 0.10 D: pole weight exact 4.0000, IPT 4.0000, GW 0.3810 D^2
  static charge response exact 2.061e-08, GW bubble series 0.2381 1/D
  static W: exact 4.0000, GW 0.1905 D
  pole weight with exact W, no vertex: 3.298e-08 D^2
T = 0.01 D: pole weight exact 4.0000, IPT 4.0000, GW 0.0398 D^2
  static charge response exact 1.384e-85, GW bubble series 0.2488 1/D
  static W: exact 4.0000, GW 0.0199 D
  pole weight with exact W, no vertex: 2.214e-86 D^2
gapped G in second: Sigma poles at +-6.0000 D, total weight 4.0000 D^2
  next G has a zero-energy pole of weight 0.9000
gapped G in gw: Sigma poles at +-7.6569 D, total weight 5.6569 D^2
  next G has a zero-energy pole of weight 0.9120
Bethe lattice, T = 0.01 D; Fermi-level weight in 1/D
U = 0: 0.6363; zero-temperature value 0.6366
U/D | IPT metal start | IPT insulator start | GW | GW on Weiss field | dressed 2nd order
1.0 | 0.63553 | 0.63553 | 0.63603 | 0.63604 | 0.63559
2.4 | 0.62689 | 0.62689 | 0.63570 | 0.63572 | 0.63228
2.7 | 0.61522 | 0.00001 | 0.63564 | 0.63566 | 0.63124
3.0 | 0.55718 | 0.00000 | 0.63558 | 0.63560 | 0.63009
4.0 | 0.00000 | 0.00000 | 0.63539 | 0.63540 | 0.62555
6.0 | 0.00000 | 0.00000 | 0.63507 | 0.63501 | 0.61378
IPT insulator at T = 0 needs U >= 2.5981 D
U = 3.0 D: Weiss pole weight z = 0.8440; Sigma pole weight cubic 1.3529, IPT run 1.3529 D^2
U = 4.0 D: Weiss pole weight z = 0.9273; Sigma pole weight cubic 3.1897, IPT run 3.1897 D^2
GW, U = 4.0 D: Fermi-level weight 0.6317 at T = 0.02 D, 0.6354 at T = 0.01 D (1/D)
self-consistent GW atom, U = 4.0 D, T = 0.01 D: Fermi-level weight 4.6376 1/D
  exact atom: 1.18e-42 1/D
tests ok
```
